# Read-noise limit for counting photoelectrons with one percent error: test program

```python
"""Read-noise limit for counting photoelectrons with an image sensor.

Result under test: a reading x = n + r, with r Gaussian of standard
deviation sigma (electrons rms), is assigned to the nearest integer.
For an interior count n the total error is 2 Q(1/(2 sigma)), where Q is
the upper tail of the standard normal distribution. A total error of
one percent then requires sigma = 1/(2 z) with 2 Q(z) = 0.01.
"""
import math
import numpy as np
from scipy.constants import elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq

target = 0.01
capacitance = 1e-15       # farad
offset = 0.05             # electrons
mean_count = 3.0          # electrons


def normal_density(z):
    return math.exp(-z * z / 2) / math.sqrt(2 * math.pi)


def upper_tail(z):
    return 0.5 * math.erfc(z / math.sqrt(2))


def two_sided_tail_series(z):
    total = sum((-1)**k * z**(2*k + 1)
                / (2**k * math.factorial(k) * (2*k + 1))
                for k in range(60))
    return 1 - math.sqrt(2 / math.pi) * total


def noise_probability(low, high, sigma, shift=0.0):
    """Direct quadrature of the noise density in electron units."""
    def density(r):
        return (math.exp(-(r - shift)**2 / (2 * sigma**2))
                / (sigma * math.sqrt(2 * math.pi)))
    return quad(density, low, high, epsabs=0, epsrel=1e-12)[0]


def direct_error(sigma, shift=0.0):
    return 1 - noise_probability(-0.5, 0.5, sigma, shift)


# Newton solution using the power series for the tail
iterates = [2.5]
for _ in range(5):
    z = iterates[-1]
    iterates.append(z + (two_sided_tail_series(z) - target)
                    / (2 * normal_density(z)))
z_limit = iterates[-1]
sigma_limit = 1 / (2 * z_limit)

# Independent root search on the integrated noise density
sigma_direct = brentq(lambda s: direct_error(s) - target, 0.1, 0.5,
                      xtol=1e-13)
assert abs(sigma_limit - sigma_direct) < 1e-9

# Slope of the error with noise
slope = normal_density(z_limit) / sigma_limit**2
step = 1e-4
slope_direct = (direct_error(sigma_limit + step)
                - direct_error(sigma_limit - step)) / (2 * step)
assert abs(slope / slope_direct - 1) < 1e-4

# Errors of two or more electrons
distant = 2 * upper_tail(1.5 / sigma_limit)
distant_direct = 2 * noise_probability(1.5, 3.5, sigma_limit)
assert abs(distant / distant_direct - 1) < 1e-6

# Spurious large-noise root if only the neighbouring bins are counted
sigma_spurious = brentq(
    lambda s: 2 * noise_probability(0.5, 1.5, s) - target, 10, 200)
error_spurious = direct_error(sigma_spurious)
assert sigma_spurious > 100 * sigma_limit and error_spurious > 0.9

# One percent at each threshold separately
z_one = brentq(lambda q: upper_tail(q) - target, 1, 4)
sigma_one = 1 / (2 * z_one)
error_one = direct_error(sigma_one)
assert abs(error_one - 2 * target) < 1e-9

# Effect of a residual offset
error_offset = (upper_tail((0.5 - offset) / sigma_limit)
                + upper_tail((0.5 + offset) / sigma_limit))
assert abs(error_offset - direct_error(sigma_limit, offset)) < 1e-10
for shift in (-0.3, -0.1, -0.01, 0.01, 0.1, 0.3):
    assert direct_error(sigma_limit, shift) > direct_error(sigma_limit)

# Simulated Poisson counts, readout and rounding
rng = np.random.default_rng(12345)
samples = 3_000_000
counts = rng.poisson(mean_count, samples)
readings = counts + rng.normal(0, sigma_limit, samples)
assigned = np.maximum(np.floor(readings + 0.5), 0)
wrong = assigned != counts
average_error = target * (1 - math.exp(-mean_count) / 2)
simulated = {}
for name, chosen, expected in (
        ("interior", counts > 0, target),
        ("zero", counts == 0, target / 2),
        ("average", counts >= 0, average_error)):
    number = int(chosen.sum())
    fraction = float(wrong[chosen].mean())
    uncertainty = math.sqrt(expected * (1 - expected) / number)
    assert abs(fraction - expected) < 5 * uncertainty
    simulated[name] = (fraction, uncertainty)

# Other noise levels
noise_levels = (0.15, 0.20, 0.25, 0.30)
level_errors = []
for sigma in noise_levels:
    error = 2 * upper_tail(1 / (2 * sigma))
    assert abs(error - direct_error(sigma)) < 1e-10
    level_errors.append(error)

microvolt_per_electron = elementary_charge / capacitance * 1e6

print(f"target total error: {100*target:.2f} %")
for k, z in enumerate(iterates[:4]):
    print(f"Newton iterate {k}: z = {z:.6f}, two-sided tail = "
          f"{100*two_sided_tail_series(z):.5f} %, "
          f"density = {normal_density(z):.6f}")
print(f"solution z: {z_limit:.6f}")
print(f"read-noise limit, formula: {sigma_limit:.6f} electrons rms")
print(f"read-noise limit, quadrature: {sigma_direct:.6f} electrons rms")
print(f"error at each threshold: {100*upper_tail(z_limit):.3f} %")
print(f"slope of error: {100*slope:.2f} % per electron rms")
print(f"slope, finite difference: {100*slope_direct:.2f} "
      "% per electron rms")
print(f"probability of error by two or more: {distant:.2e}")
print(f"spurious adjacent-only root: {sigma_spurious:.2f} electrons rms")
print(f"total error at spurious root: {100*error_spurious:.2f} %")
print(f"one-sided z: {z_one:.6f}")
print(f"one-sided noise limit: {sigma_one:.6f} electrons rms")
print(f"interior error at that noise: {100*error_one:.3f} %")
print(f"offset: {offset:.2f} electrons")
print(f"interior error with offset: {100*error_offset:.3f} %")
print(f"Poisson mean: {mean_count:.1f} electrons")
print(f"average error, formula: {100*average_error:.4f} %")
print(f"simulated readings: {samples}")
for name, (fraction, uncertainty) in simulated.items():
    print(f"simulated {name} error: {100*fraction:.4f} % "
          f"(standard error {100*uncertainty:.4f} %)")
for sigma, error in zip(noise_levels, level_errors):
    print(f"error at {sigma:.2f} electrons rms: {100*error:.3f} %")
print(f"sense-node capacitance: {capacitance*1e15:.1f} fF")
print(f"conversion gain: {microvolt_per_electron:.2f} microvolt/electron")
print(f"noise limit at node: {sigma_limit*microvolt_per_electron:.2f} "
      "microvolt rms")
print("tests ok")
```

Printed output:

```
target total error: 1.00 %
Newton iterate 0: z = 2.500000, two-sided tail = 1.24193 %, density = 0.017528
Newton iterate 1: z = 2.569012, two-sided tail = 1.01989 %, density = 0.014716
Newton iterate 2: z = 2.575770, two-sided tail = 1.00017 %, density = 0.014462
Newton iterate 3: z = 2.575829, two-sided tail = 1.00000 %, density = 0.014460
solution z: 2.575829
read-noise limit, formula: 0.194112 electrons rms
read-noise limit, quadrature: 0.194112 electrons rms
error at each threshold: 0.500 %
slope of error: 38.38 % per electron rms
slope, finite difference: 38.38 % per electron rms
probability of error by two or more: 1.10e-14
spurious adjacent-only root: 79.78 electrons rms
total error at spurious root: 99.50 %
one-sided z: 2.326348
one-sided noise limit: 0.214929 electrons rms
interior error at that noise: 2.000 %
offset: 0.05 electrons
interior error with offset: 1.252 %
Poisson mean: 3.0 electrons
average error, formula: 0.9751 %
simulated readings: 3000000
simulated interior error: 1.0012 % (standard error 0.0059 %)
simulated zero error: 0.5087 % (standard error 0.0182 %)
simulated average error: 0.9766 % (standard error 0.0057 %)
error at 0.15 electrons rms: 0.086 %
error at 0.20 electrons rms: 1.242 %
error at 0.25 electrons rms: 4.550 %
error at 0.30 electrons rms: 9.558 %
sense-node capacitance: 1.0 fF
conversion gain: 160.22 microvolt/electron
noise limit at node: 31.10 microvolt rms
tests ok
```
